# Random waveguide sidewalls with exponential correlation from filtered Fourier noise

A random sidewall is generated at 64 points, 5 nm apart, with correlation length 50 nm. Its first and last points lie 315 nm apart, so an exponential law asks for a correlation of 0.0018 between them. The Fourier method delivers 0.905. That is the correlation of two points 5 nm apart, and the variance of the wall is nevertheless right. Four points are enough to show where the number comes from and how to avoid it.

## The wall to be imitated

Let $f(z)$ be the sideways displacement of one wall from its ideal position, at distance $z$ along the guide. It is taken as Gaussian, with zero mean, statistically the same at every $z$, and uniform over the wall's height. Its autocovariance is

$$R(u)=E[f(z)f(z+u)]=\sigma^2e^{-|u|/L_c},$$

where $E$ is the ensemble average, $\sigma$ the rms displacement and $L_c$ the correlation length. On a grid of step $d$, the correlation between neighbours is $a=e^{-d/L_c}$, and between points $n$ steps apart it is $a^{|n|}$.

## Four points by hand

Take $\sigma=1$, $a=1/2$ and $N=4$. The discrete Fourier transform treats the points as a ring, so points 0 and 3 are neighbours. Prescribe on this ring the correlation belonging to the shorter way round:

$$C_0,C_1,C_2,C_3=1,\ \tfrac12,\ \tfrac14,\ \tfrac12 .$$

The transform $\lambda_m=\sum_nC_ne^{-i\pi mn/2}$ gives

$$\lambda_0=1+\tfrac12+\tfrac14+\tfrac12=\tfrac94,\qquad \lambda_1=\lambda_3=1-\tfrac14=\tfrac34,\qquad \lambda_2=1-\tfrac12+\tfrac14-\tfrac12=\tfrac14 .$$

In $\lambda_1$ the terms $\mp i/2$ from $n=1$ and $n=3$ cancel. All four values are positive, so they have real square roots: $\tfrac32,\tfrac{\sqrt3}2,\tfrac12,\tfrac{\sqrt3}2$. Transform these back, with the factor $1/4$ of the inverse transform:

$$h_0=\frac{2+\sqrt3}{4},\qquad h_1=h_3=\frac14,\qquad h_2=\frac{2-\sqrt3}{4}.$$

Now draw four independent normal numbers $w_j$ of unit variance and form the weighted average round the ring, $f_n=\sum_jh_{n-j}w_j$. Because the $w_j$ are independent, the covariance of two heights is the sum of products of the weights they share:

$$E[f_0^2]=\sum_jh_j^2=\frac{(2+\sqrt3)^2+(2-\sqrt3)^2+1+1}{16}=\frac{14+2}{16}=1,$$

$$E[f_0f_1]=h_0h_1+h_1h_2+h_2h_3+h_3h_0=\tfrac12(h_0+h_2)=\tfrac12,$$

$$E[f_0f_2]=2h_0h_2+2h_1h_3=\tfrac18+\tfrac18=\tfrac14 .$$

Points 0, 1 and 2 therefore have the desired exponential covariance. Point 3 does not: its correlation with point 0 is $1/2$, while an open wall requires $a^3=1/8$. Discarding it leaves a correct open wall of three points. The mismatch in the opening paragraph is this same closure of the ring.

## The normalisation for any N

Let $N$ be even, $L=Nd$ and $\theta_m=2\pi m/N$. The forward transform is $W_m=\sum_nw_ne^{-i\theta_mn}$, without a prefactor. The wall is

$$f_n=\frac1N\sum_{m=0}^{N-1}\sqrt{\lambda_m}\,W_me^{i\theta_mn}.$$

Since $E[w_nw_{n'}]=\delta_{nn'}$,

$$E[W_mW_{m'}^*]=\sum_ne^{-i(\theta_m-\theta_{m'})n}=N\delta_{mm'} .$$

In the product $f_nf_{n'}^*$ one factor $N$ thus cancels one of the two factors $1/N$:

$$C_n=E[f_{j+n}f_j]=\frac1N\sum_m\lambda_me^{i\theta_mn}. \tag{1}$$

So $\lambda_m$ is the plain forward transform of the wanted covariance, has the unit of $\sigma^2$, and needs no further factor of $d$, $L$ or $2\pi$. Real noise has $W_{N-m}=W_m^*$, and $\lambda_{N-m}=\lambda_m$, so $f_n$ is real. As a linear combination of Gaussian numbers it is Gaussian.

## The filter for an open wall

For general $N$, repeat the hand calculation with $C_n=\sigma^2a^{\min(n,N-n)}$. Write $M=N/2$ and $q=ae^{-i\theta_m}$. Then $q^M=a^M(-1)^m\equiv s$ is real. The lags run from $-M+1$ to $M$. The non-negative lags below $M$ give $(1-s)/(1-q)$, and the non-positive ones its complex conjugate. Lag 0 has been counted twice, and lag $M$ contributes $s$, so

$$\frac{\lambda_m}{\sigma^2}=(1-s)\left[\frac1{1-q}+\frac1{1-q^*}\right]-1+s=(1-s)\left[\frac1{1-q}+\frac1{1-q^*}-1\right].$$

Over the common denominator $|1-q|^2$, the bracket has numerator $2-q-q^*-(1-q-q^*+|q|^2)=1-a^2$. Hence

$$\lambda_m^{\rm open}=\sigma^2g_m\left[1-(-1)^ma^{N/2}\right],\qquad g_m=\frac{1-a^2}{1-2a\cos\theta_m+a^2}. \tag{2}$$

Every factor is positive because $0<a<1$. For $N=4$, $a=1/2$ the values $g_0=3$, $g_1=3/5$, $g_2=1/3$ reproduce $9/4$, $3/4$, $1/4$.

Among the first $N/2+1$ points no two are more than $N/2$ steps apart, so the shorter way round is the direct way, and their ensemble covariance is exactly exponential. For $N=64$ these are 33 points. Their covariance matrix, built from the response to each single noise number, was tested against the exponential law and agreed within $10^{-12}\sigma^2$.

## The filter for a periodic wall

If the device itself is periodic, all $N$ points are wanted and the ring is physical. The natural choice is then to add up the covariance over all periods.

The spectrum of the continuous wall is

$$S(K)=\int R(u)e^{-iKu}du=\sigma^2\left[\frac1{1/L_c+iK}+\frac1{1/L_c-iK}\right]=\frac{2\sigma^2L_c}{1+K^2L_c^2},$$

with inverse $R(u)=\int S(K)e^{iKu}dK/2\pi$. At $u=nd$ the exponential is unchanged when $K$ shifts by $2\pi/d$. The integral can therefore be cut into strips of that width and the strips laid on top of each other. This makes $R(nd)$ the Fourier coefficient of the folded spectrum, so

$$\frac1d\sum_jS\left(K+\frac{2\pi j}d\right)=\sum_{n=-\infty}^{\infty}R(nd)e^{-iKnd}=\sigma^2g(Kd).$$

The last sum is the bracket evaluated above, since $s$ vanishes for an infinite series.

Put $\lambda_m=\sigma^2g_m$ into (1). The sum over $m$ retains every lag equal to $n$ up to whole periods:

$$\sigma^2\sum_ja^{|n+jN|}=\sigma^2\frac{a^n+a^{N-n}}{1-a^N},\qquad0\le n\le N .$$

At $n=0$ the variance is $\sigma^2(1+a^N)/(1-a^N)=\sigma^2\coth(L/2L_c)$, which is slightly too large. For the cell of 64 points, with $L/L_c=6.4$, the factor is 1.0033. Its inverse restores the variance:

$$\lambda_m^{\rm per}=\sigma^2g_m\tanh\frac L{2L_c},\qquad C_n=\sigma^2\frac{a^n+a^{N-n}}{1+a^N}=\sigma^2\frac{\cosh[(L/2-u)/L_c]}{\cosh(L/2L_c)}, \tag{3}$$

where $u=nd$. The last form follows on dividing numerator and denominator by $a^{N/2}$.

## The size of the wrap-around error

Subtract $R=\sigma^2a^n$ from (3), over the common denominator:

$$C_n-R(nd)=\sigma^2\frac{a^{N-n}-a^{N+n}}{1+a^N}=\sigma^2\frac{a^{N-n}(1-a^{2n})}{1+a^N}<\sigma^2e^{-(L-u)/L_c}. \tag{4}$$

The error is governed by the distance the other way round the ring. At half a period both ways are equally long and contribute equally. The exponential value in the short cell is 0.0408 and the periodic value 0.0814, nearly twice as much. An ensemble of 60 000 such walls gave $0.0809\pm0.0023$, which agrees with (3) and excludes the open-wall value. At the two ends, (3) gives 0.905 and the ensemble 0.910. The standard error of a mean product of two unit Gaussians with correlation $r$ is $\sqrt{(1+r^2)/60000}\approx0.0055$, so the difference is about one standard error.

A long periodic wall can also serve as an open one if a piece is cut off. By (4), an error below $\epsilon\sigma^2$ at every retained lag is ensured by discarding a length

$$L_{\rm guard}=L_c\ln(1/\epsilon).$$

For $\epsilon=10^{-3}$ and $L_c=50$ nm this is $50\times6.908=345.4$ nm. In a cell of 5120 nm that is a small sacrifice. Filter (2) has no wrap error on the first half of the cell; beyond it the error is $\sigma^2(a^{N-n}-a^n)$, below the same bound, so the same guard serves it too. In this long cell the two filters differ only by the relative amount $a^{N/2}=e^{-51.2}$; the choice between them matters in short cells. The largest retained error was $9.1\times10^{-4}\sigma^2$, just under the bound because the last retained grid point lies slightly inside the cut.

## Why the spectrum must be folded

A simpler recipe sets $\lambda_m=S(K_m)/d$ for the $N$ frequencies between $-\pi/d$ and $\pi/d$, without folding. For a long cell the sum for the variance becomes an integral:

$$\frac{C_0}{\sigma^2}\approx\frac1{2\pi}\int_{-\pi/d}^{\pi/d}\frac{2L_c\,dK}{1+K^2L_c^2}=\frac2\pi\arctan\frac{\pi L_c}d .$$

With $L_c/d=10$ the fraction is 0.9797, so 2% of the variance is missing. Multiplying the heights by a constant restores it, but raises the spectrum at long waves by 2.1%. The drop of the covariance over one step suffers far more. It is

$$C_0-C_1=\frac1{2\pi}\int S(K)(1-\cos Kd)\,dK .$$

The integrand is nowhere negative, and the factor $1-\cos Kd$ suppresses small $K$. Cutting off large $K$ therefore removes a substantial part of a small quantity, which a 2% rescaling cannot replace. The correlation length inferred from one step, $-d/\ln(C_1/C_0)$, comes out as 65 nm instead of 50 nm.

Folding has a price too: it adds the images $j\ne0$ to the spectrum. For $K\ll2\pi/d$ and $d\ll L_c$, each image is about $2\sigma^2/[L_c(2\pi j/d)^2]$. With $\sum_{j\ge1}j^{-2}=\pi^2/6$, their sum is $\sigma^2d^2/6L_c$, and relative to $S(K)$

$$\frac{\text{folded}}{\text{continuous}}-1\approx\frac{d^2}{12L_c^2}\,(1+K^2L_c^2). \tag{5}$$

For $d/L_c=0.1$ and small $KL_c$ this is about 0.08%. In a long cell, a grid of finite step cannot carry both the continuous spectrum and the correct variance (in a short cell the wrap excess can happen to offset the loss, as near $N=46$ for this step); with folding, the relative excess is small at low frequencies and grows towards $K=\pi/d$.

## A wall for a strip waveguide

Consider a strip guide clad in SiO$_2$, with $\sigma=2$ nm, $L_c=50$ nm, $d=5$ nm and $N=1024$, so $L=5120$ nm. Then $a=e^{-0.1}=0.904837$, and the extreme values of the periodic filter are

$$\lambda_0=4\times\frac{1.904837}{0.095163}=80.07\ {\rm nm^2},\qquad \lambda_{N/2}=4\times\frac{0.095163}{1.904837}=0.200\ {\rm nm^2}.$$

The factor $\tanh(51.2)$ differs from 1 by far less than the digits shown.

The wall scatters guided light where phases match. The guided wave has axial wavenumber $\beta=n_{\rm eff}k_0$, with $k_0=2\pi/\lambda_{\rm vac}$. A plane wave in the cladding at angle $\varphi$ to the axis has axial wavenumber $n_ck_0\cos\varphi$, and the roughness supplies the difference $K$. Hence

$$(n_{\rm eff}-n_c)k_0\le K\le(n_{\rm eff}+n_c)k_0 .$$

With $n_{\rm eff}=2.4$, $n_c=1.44$ and a vacuum wavelength of 1550 nm, the band runs from 3.89 to 15.57 rad/µm. Scattering into the backward guided mode uses $2\beta=19.46$ rad/µm. At these three frequencies the folded spectrum exceeds the continuous one by 0.09%, 0.13% and 0.16%, as (5) predicts. To leading order in the wall height, scattered power is linear in the spectrum, so folding changes it by no more than such fractions.

## What an ensemble should show

One wall does not have variance $\sigma^2$; the ensemble does. The spread follows from a single formula. Take any average of the form $A=N^{-2}\sum_mb_m|W_m|^2$ with $b_{N-m}=b_m$. The quantity $|W_m|^2/N$ has mean 1. Its variance is 1 for a complex mode and 2 for the real modes $m=0$ and $N/2$. Modes $m$ and $N-m$ carry the same random number, so such a pair contributes $(2b_m)^2/N^2=2(b_m^2+b_{N-m}^2)/N^2$; a real mode contributes $2b_m^2/N^2$. In total

$${\rm Var}\,A=\frac2{N^2}\sum_mb_m^2. \tag{6}$$

**Variance.** The mean of $f_n^2$ along one wall has $b_m=\lambda_m$. By Parseval's relation, (6) equals $(2/N)\sum_nC_n^2$. For $d\ll L_c\ll L$ this tends to

$$\frac2L\int\sigma^4e^{-2|u|/L_c}du=\frac{2\sigma^4L_c}L .$$

The predicted scatter is 0.560 nm², 14% of $\sigma^2$; 4000 walls showed 0.567 nm². Their mean variance was 3.986 nm² with standard error $0.560/\sqrt{4000}=0.009$ nm², which is 1.6 standard errors below 4 nm². Rescaling each wall to 4 nm² would erase a fluctuation that belongs to a finite piece of wall.

**Mean height.** A wall's average height is $\sqrt{\lambda_0}W_0/N$, with variance $\lambda_0/N=80.07/1024=0.078$ nm². Subtracting the average from each wall lowers the variance by this amount, 2% here. The ensemble gave 0.0775 nm².

**Correlation length.** Let $r$ be the ratio of the covariance at lag $u=pd$ to the variance, and estimate $L_c$ as $-u/\ln r$. To first order, the fluctuation of $r$ has $b_m=\lambda_m(\cos\theta_mp-r)/\sigma^2$. Differentiating the estimate gives

$$\delta L_c=\frac{u}{r\ln^2r}\,\delta r=\frac{L_c^2}{ur}\,\delta r,$$

because $\ln r=-u/L_c$. At $u=50$ nm the 4000 walls gave $49.98\pm0.16$ nm. Batches of 100 walls scattered by 1.01 nm, against 1.04 nm predicted.

**Band power.** The Fourier spacing $2\pi/L=1.23$ rad/µm places nine modes in the radiation band. Nine equally strong independent modes would give a relative scatter of $1/\sqrt9=0.33$. With their actual weights, $\sqrt{\sum\lambda_m^2}/\sum\lambda_m=0.336$, and the ensemble showed 0.338. One wall of 5 µm thus fixes the band power to about a third of its value. This sum counts equal intervals of $K$ equally and leaves out how strongly each angle radiates; it is not a loss in dB/cm.

## Limits of the model

An exponential wall has no finite slope. Since $E[(f_{n+1}-f_n)^2]=2(C_0-C_1)$, the rms slope between grid points is

$$\frac{\sqrt{2(C_0-C_1)}}d\approx\sigma\sqrt{\frac2{L_cd}}\qquad(d\ll L_c\ll L).$$

It rose from 0.174 at $d=5$ nm to 0.356 at $d=1.25$ nm, with $N$ held at 1024. The rms slope grows without limit as the grid is refined, and so does the length of the wall's contour.

A real edge is smoothed at some scale. Let the smoothing be Gaussian with standard deviation $s$, which multiplies $S(K)$ by $e^{-K^2s^2}$. With $x=KL_c$ and $t=s/L_c$, the variance factor is

$$I(t)=\frac2\pi\int_0^\infty\frac{e^{-t^2x^2}}{1+x^2}dx .$$

Write $I=e^{t^2}J$. Differentiating $J$ cancels the denominator and leaves a Gaussian integral, $J'=-(2/\sqrt\pi)e^{-t^2}$. With $J(0)=1$ this gives $I=e^{t^2}\,{\rm erfc}\,t$. For $s=5$ nm the variance falls by 10%, but the spectrum at the top of the radiation band by only 0.6%.

The chosen $\sigma$ and $L_c$ are illustrative; for a real process they must be measured. The index 2.4 is a round value for the fundamental TE mode of a silicon strip 220 nm high, clad in SiO$_2$: the index is near 2.35 at a width of 450 nm and near 2.45 at 500 nm. For 450 nm the band runs from 3.7 to 15.4 rad/µm, $2\beta$ is 19.1 rad/µm, and the band still holds nine modes. One assumption that can have a large effect is uniformity over the height $h$. Suppose instead that two points a distance $u$ apart along the guide and $y$ apart in height have the covariance $R(u)e^{-|y|/L_y}$, and that the mode weights the height evenly. For light scattered in the horizontal plane, the roughness power is then multiplied by

$$\frac2{h^2}\int_0^h(h-y)e^{-y/L_y}dy=2\kappa\left[1-\kappa(1-e^{-1/\kappa})\right],\qquad\kappa=\frac{L_y}h .$$

For $L_y=50$ nm the factor is 0.35, a far larger change than the 0.09% to 0.16% by which folding alters the spectrum at the scattering frequencies. Etched grooves that run down the whole wall would be closer to the uniform model.

The two walls may also be correlated. With coefficient $\rho$ between displacements measured along the same axis, the width has variance $2\sigma^2(1-\rho)$. The ensemble gave rms width changes of 2.82 nm for independent walls, 2.00 nm for $\rho=0.5$ and 3.46 nm for $\rho=-0.5$. Independent noise for each wall is therefore a physical assumption about the process, to be made separately from the choice of filter. The remaining values are in the numerical output.

## Calculated quantities

```
rms height sigma = 2.0 nm
correlation length Lc = 50.0 nm
step d = 5.0 nm, points N = 1024, period L = 5120 nm
one-step correlation a = 0.904837
filter lam at K=0: 80.0667 nm^2
filter lam at Nyquist: 0.1998 nm^2
wavelength 1550 nm, n_eff 2.4, n_clad 1.44
radiation band K = 3.892 to 15.566 rad/um
backscatter K = 19.458 rad/um
folded/continuous spectrum, band bottom: 1.00086
folded/continuous spectrum, band top: 1.00134
folded/continuous spectrum, backscatter: 1.00162
unfolded filter: variance fraction 0.97974
unfolded, rescaled: long-wave spectrum x 1.02068
unfolded: Lc from one-step lag = 65.00 nm
short cell: N = 64, L = 320 nm, L/Lc = 6.40
short cell variance/sigma^2 without tanh: 1.003329
correlation at L/2, target: 0.04076
correlation at L/2, periodic: 0.08139
correlation at L/2, open filter: 0.04076
end-to-end correlation, target: 0.00184
end-to-end correlation, periodic: 0.90517
open filter: points kept 33, error below 1e-12: True
60000 short walls: correlation at L/2 0.0809 +- 0.0023
60000 short walls: end-to-end correlation 0.9103
guard for error 1e-03: 345.4 nm, largest kept 9.12e-04
4000 walls: variance 3.9856 +- 0.0089 nm^2
one-wall variance scatter: seen 0.5671 nm^2
one-wall variance scatter: predicted 0.5599 nm^2
variance lost by mean removal: seen 0.0775 nm^2
variance lost by mean removal: predicted 0.0782 nm^2
4000 walls: correlation length 49.981 +- 0.164 nm
Lc scatter, 100-wall batches: seen 1.006 nm
Lc scatter, 100-wall batches: predicted 1.038 nm
Fourier modes in radiation band: 9
band power, ensemble/continuous: 0.9956
one-wall band-power scatter: seen 0.3381, predicted 0.3357
rms grid slope at step 5.00 nm: 0.1744
rms grid slope at step 1.25 nm: 0.3555
height 220 nm, vertical correlation length 50 nm
height-averaged roughness power factor: 0.3525
rms width change, wall correlation +0.0: 2.823 nm
rms width change, wall correlation +0.5: 1.997 nm
rms width change, wall correlation -0.5: 3.456 nm
edge smoothing 5 nm: variance factor 0.8965
edge smoothing: spectrum factor at band top 0.9940
```
